# Labelling Hexagonal and Cubic Layers in Nanowires from Their Stacking Letters

## The rule

A nanowire grown along the normal of its close-packed planes, [111] in a cubic crystal, is a stack of layers, each in one of three lateral positions, A, B or C. Let $s_1,s_2,\dots,s_N$ be the letters from bottom to top, with no two adjacent letters equal. For each layer that has a neighbour on both sides,

$$
\text{layer } i \text{ is}\quad
\begin{cases}
\text{hexagonal (h)} & \text{if } s_{i-1}=s_{i+1},\\
\text{cubic (c)} & \text{if } s_{i-1}\neq s_{i+1}.
\end{cases}
$$

The algorithm has three steps:

1. Reject the sequence if it contains a letter other than A, B, C, or two equal adjacent letters.
2. For $i=2,\dots,N-1$, compare $s_{i-1}$ with $s_{i+1}$ and write h or c.
3. Mark layers $1$ and $N$ as unclassified. If the sequence is instead one period of an endless stack, treat it as a ring, so that every layer has two neighbours.

Labelling costs one comparison per layer, and the check of adjacent letters in step 1 costs about one more. The letter of layer $i$ itself does not enter its own label. The reason appears when a more obvious scheme is tried first.

## What the letters mean

Take spheres of diameter $a_h$ packed in a triangular layer. A sphere of the next layer rests in a hollow between three spheres, at lateral distance $a_h/\sqrt3$ from each. It touches them, so the layer spacing $H$ obeys

$$
H^2+\frac{a_h^2}{3}=a_h^2
\quad\Rightarrow\quad
H=\sqrt{\tfrac23}\,a_h .
$$

There are two sets of hollows, and one layer can fill just one of them. If the lower layer is at A, the next is at B or C. Equal adjacent letters would put spheres directly above each other at a distance $H<a_h$, which is why step 1 rejects them.

In a III-V semiconductor such as GaAs, a letter stands for a pair of unlike atoms joined by a bond of length $b$ along the wire axis. Each atom has three more bonds, slanted away from the pair. In ideal tetrahedral geometry a slanted bond has axial component $b/3$ and lateral component $a_h/\sqrt3$, so

$$
b^2=\frac{b^2}{9}+\frac{a_h^2}{3}
\quad\Rightarrow\quad
a_h=\sqrt{\tfrac83}\,b,
\qquad
H=b+\frac b3=\frac{4b}{3}.
$$

This agrees with the sphere result, since $\sqrt{2/3}\,\sqrt{8/3}=4/3$. For a cubic lattice constant $a$, nearest atoms of one kind are $a/\sqrt2$ apart, so $a_h=a/\sqrt2$ and $H=a/\sqrt3$. With $a=0.565$ nm, an input chosen for a GaAs-like example, $a_h=0.3995$ nm, $H=0.3262$ nm and $b=0.2447$ nm.

## The naive scheme: compare with a template

Zinc-blende is ABCABC… and wurtzite is ABAB…. An obvious scheme writes the ideal zinc-blende sequence beside the measured one and calls a layer cubic where the letters agree. Try it on a crystal with a single twin plane:

- measured: ABCABCBACBA
- template: ABCABCABCAB

The letters disagree at layers 7, 8, 10 and 11. Yet the part above the twin plane is zinc-blende, stacked in the order CBA instead of ABC. The scheme reports four bad layers where there is one special plane, and it does not point to that plane, layer 6, where the letters agree.

A wurtzite template fails in a similar way. In ABABCBCB the stacking changes from the pair A, B to the pair B, C. Both parts are wurtzite, but the template ABABABAB disagrees at layers 5 and 7.

The fault lies in what is compared. A letter depends on where the origin was placed and on which hollow was named B. A sound label must survive any renaming of the three letters. Equality of two letters survives it. Adjacent letters are unequal by construction and carry no information, so the nearest useful comparison is between layers two apart.

## The rule as a reversal of steps

Set A, B, C $=0,1,2$ and define the step from layer $i$ to the next,

$$
d_i\equiv s_{i+1}-s_i \pmod 3,\qquad d_i=+1\ \text{or}\ -1 .
$$

Adding two successive steps gives

$$
s_{i+1}-s_{i-1}\equiv d_{i-1}+d_i \pmod 3 .
$$

The right side is $0$ if the steps are opposite and $\pm2$ if they are equal. Since $\pm2$ is not a multiple of 3, the outer letters coincide if and only if the step reverses at layer $i$:

$$
\text{h}\iff d_i=-d_{i-1},\qquad \text{c}\iff d_i=d_{i-1}.
$$

Zinc-blende keeps stepping the same way and wurtzite reverses at each layer. Reading the letters from top to bottom changes the sign of all steps and their order, but not where the reversals are.

It follows that cubic blocks separated by an odd number of h layers have opposite stacking orders and are twins of each other. With an even number between them they have the same order.

## Why the label is physical

Let $T$ be the set of three lateral vectors from a sphere to its nearest hollows of the type reached by a step $+1$. The other type is reached by $-T$, which is a different set. The three neighbours above a sphere of layer $i$ lie at $d_iT$ and height $+H$. The three below lie at $-d_{i-1}T$ and height $-H$. Inversion through the sphere sends the upper three to $-d_iT$ at height $-H$. They land on the lower three if $d_i=d_{i-1}$, and not otherwise. The six neighbours within the layer map onto themselves. The shell of twelve neighbours therefore has inversion symmetry for a c layer and lacks it for an h layer. This was tested on coordinates for the inner layers of all 192 legal seven-layer sequences, and the symmetry agreed with the label each time.

In the tetrahedral crystal the label describes the axial bond of pair $i$. Consider the upper atom of pair $i-1$ and the lower atom of pair $i+1$, which are unlike atoms. Measured from the lower atom of pair $i$, their heights are $-b/3$ and $4b/3$, a difference of $5b/3$. In an h layer the outer letters agree, so the closest two such atoms are in line. In a c layer they are offset by $a_h/\sqrt3=\sqrt{8/9}\,b$. The shortest distances are

$$
r_h=\frac{5b}{3},\qquad
r_c=\sqrt{\frac{25}{9}+\frac{8}{9}}\;b=\sqrt{\frac{11}{3}}\;b .
$$

For the GaAs-like numbers, $r_h=0.408$ nm and $r_c=0.468$ nm. Seen along the axis, the slanted bonds at the two ends of the axial bond cover each other in an h layer and are turned by 60° in a c layer.

## Four named sequences

**Wurtzite, AB repeated.** The neighbours of A are B and B, and those of B are A and A. The labels are hh, with hexagonal fraction 1.

**Zinc-blende, ABC repeated.** The neighbours of A are C and B, those of B are A and C, and those of C are B and A. The labels are ccc, with fraction 0.

**4H, ABCB repeated.** The first layer, A, lies between B and B: h. The second, B, lies between A and C: c. The third, C, lies between B and B: h. The fourth, B, lies between C and A: c. The labels are hchc, with fraction 1/2.

**Single twin, ABCABCBACBA.** Layer 6, a C, lies between B and B and is h. The other inner layers have unlike neighbours, so the result is -cccchcccc-. The one special plane is now found, and both sides are recognised as zinc-blende.

The same rule was applied to letters read from a face-centred cubic crystal, with one atom per letter, whose upper half was made by reflecting the lower half in a close-packed plane. It gave one h layer, at the plane of reflection. In a III-V crystal such a reflection would spoil the bonding at the plane, because each letter stands for an ordered pair of unlike atoms. There the twin with these letters is made by turning the upper part by 180° about the line of an axial bond in the twin layer, which leaves every atom with four unlike neighbours.

The twin must be treated as a finite sequence. On a ring the step must return to its initial sign after one circuit, and each h reverses it, so the number of h layers in a period is even. A single twin cannot be periodic. Closing the eleven letters into a ring puts A next to A and is rejected. Dropping the last A gives the legal ring ABCABCBACB, but its labels are hcccchcccc: the closure has added a second twin.

## What growth decides

A finite stack has three choices for the first letter and two for each later one, hence $3\cdot2^{N-1}$ letter sequences. It has $N-2$ labels and so $2^{N-2}$ words in h and c. Any word can be realised: choose a first letter and a first step, and the labels fix the remaining steps. Each word thus belongs to $3\times2=6$ letter sequences, which are the six ways of naming three positions. The labels discard the naming, and with it the absolute orientation: ABC… and CBA… are both all c, although in a fixed frame they are two different crystals, related by a turn of 60° about the axis.

The top layer of a growing wire has no label yet. The next layer can take either of two positions; one repeats the letter below the top layer and makes the top layer h, the other makes it c. The choice of site by a new layer therefore sets the label of the layer beneath it. For a III-V wire this statement depends on how layers are counted, because a letter stands for an axial pair. A surface that ends on complete pairs leaves three bonds missing on each top atom, while one that ends on the lower atoms of the pairs leaves one. If growth proceeds from the second kind of surface, each added sheet completes the top pair and places the lower atoms of the next, and its choice of site sets the label of the axial bond that joins it to the crystal. Matching labels to growth times therefore requires stating which unit is added.

## A second naive scheme: read each letter from its position

Letters can be obtained from an atomic-resolution image. Viewed along a close-packed row of atoms, the rows of one layer appear as columns with lateral repeat

$$
R=\frac{\sqrt3}{2}a_h=0.3460\ \text{nm}.
$$

The hollows lie at one third and two thirds of the distance between rows, so the letters differ by $R/3=0.1153$ nm. The viewing direction matters. Viewed at right angles to the rows, within the layer, columns appear every $a_h/2$. The hollows are also displaced by $a_h/2$ along the row, so the three letters coincide and cannot be read.

The obvious reader assigns each column to the nearest multiple of $R/3$ from a fixed origin. It tolerates an error of $R/6=0.0577$ nm. Suppose the image is rotated by an angle $\theta$. A column at lateral position $x$ and height $z$ appears at $x\cos\theta+z\sin\theta$, and the repeat becomes $R\cos\theta$. In units of the repeat,

$$
\frac{x\cos\theta+z\sin\theta}{R\cos\theta}=\frac xR+\frac{z}{R}\tan\theta .
$$

The error grows with height, by $H\tan\theta$ per layer. For $\theta=1°$ this is $0.00569$ nm, and $0.0577/0.00569\approx10.1$. Eleven layers above the bottom one, at layer 12, the reader slips to the next letter.

The cure is again to use differences. Measure the displacement between successive columns as a fraction $f$ of the repeat, modulo 1. Ideally $f=1/3$ for a step $+1$ and $2/3$ for a step $-1$, so call it $+1$ if $f<1/2$ and $-1$ otherwise. A positive rotation adds $(H/R)\tan\theta$ to each $f$. The $+1$ steps fail first, when this reaches $1/6$:

$$
\tan\theta_{\max}=\frac{R}{6H}
=\frac{\sqrt3/2}{6\sqrt{2/3}}
=\frac{1}{4\sqrt2},
\qquad \theta_{\max}\approx10.0° .
$$

For a negative rotation the $-1$ steps fail first, at the same size of angle. The limit does not depend on the length of the wire, provided that the repeat is measured in the same image and there is no other error.

Step reading has a price. Its output cannot contain equal neighbours, so the check in step 1 of the algorithm no longer warns of bad data. A reader of this kind should flag values of $f$ near $0$ or $1/2$ instead. This is a partial warning, since an error large enough to carry $f$ well past a threshold goes unnoticed.

The check in step 1 is useful but partial when letters are supplied directly. At an inner c layer the neighbours carry the two other letters, so either wrong letter equals a neighbour and is rejected. At an h layer both neighbours carry the same letter, and one of the two wrong letters passes. It leaves the label of that layer unchanged but flips those of the layers on either side, where they have labels, because each of them compares the altered letter with one other letter. Both must differ from the letter of the layer between them, so just two letters are possible, and exchanging one for the other turns equal into unequal and the reverse.

## A GaAs-like wire of 24 layers

Take the sequence

ABCABCBACBABABABCBCBCABC

The labels are -cccchcccchhhhhchhhhccc-, or in runs c4 h1 c4 h5 c1 h4 c3. From the bottom, this is zinc-blende with one twin plane at layer 6, then wurtzite interrupted by one cubic layer at layer 16, then zinc-blende again. There are $1+5+4=10$ h layers among 22 classified ones, a hexagonal fraction of $10/22=0.45$. The length is $24\times0.3262=7.83$ nm. Ten reversals are an even number, so the first and last zinc-blende blocks have the same stacking order; the block between the twin plane and the wurtzite has the opposite one.

The fraction is close to the 0.5 of 4H, but the wire contains no extended alternation of h and c. The word of labels should be kept, since the fraction does not identify a polytype. Whether a short run of h is called a fault or a thin wurtzite segment is a matter of naming that the rule does not settle.

The two unclassified ends are 8.3 % of the layers. Depending on what lay beyond them, the fraction over all 24 layers could be anything from $10/24=0.42$ to $12/24=0.50$.

With the 1° rotation, step reading recovers all the steps. Absolute reading gives wrong letters from layer 12 upward, yet the labels are wrong at layers 11 and 12 alone. Above the slip all letters are renamed together, which the rule ignores; the one altered step, between layers 11 and 12, enters just those two labels. Both change from h to c, and the fraction falls to $8/22=0.36$. The slip raises no alarm, because it turned a step $+1$ into $-1$. A step $-1$ would have become $0$, an illegal pair.

Random errors in column position are a separate limit. For independent Gaussian errors of $\sigma=0.01$ nm, a rough assumed value, the difference of two positions has spread $\sqrt2\,\sigma=0.014$ nm. The nearer threshold, 0.0577 nm, is 4.1 spreads away. The chance of misreading a step is about $2\times10^{-5}$, or $5\times10^{-4}$ expected misreadings over 23 steps, without rotation. The 1° rotation reduces the margin of the $+1$ steps to 0.052 nm, or 3.7 spreads. Against random errors alone, taking differences is a loss: without rotation the absolute reader has the same margin of 0.0577 nm but a spread of only $\sigma$, and misreads a letter with a chance of about $8\times10^{-9}$. At $\sigma=0.03$ nm the nearer threshold gives 8.7 % per step and the farther one, $R/3$ away, raises this to 9.0 %, and a simulation gave 8.9 %; at that noise, labels read from a single column per layer would be unreliable. An image usually shows many columns in each layer, and averaging their positions within the repeat reduces independent errors. A plain mean of the positions modulo $R$ is not safe: for a letter at $0$, some values fall just above $0$ and others just below $R$, and their mean lies near $R/2$. Instead, treat each position $x$ as a direction with angle $2\pi x/R$, where $R$ is the repeat measured in the same image, add the unit vectors, and convert the angle of the sum back to a position.

## Beside a real wire

GaAs nanowires can contain both zinc-blende and wurtzite, with twins and mixed segments, so the example is of a realistic kind. It is a short section: a wire one micrometre long has about 3000 layers. Real wurtzite is not ideally tetrahedral. If its layer spacing is larger by roughly 0.6 %, the ten h layers add $10\times0.3262\times0.006=0.020$ nm, which is 6 % of one layer spacing. This alters the length slightly and leaves the lateral letters alone. The more serious assumption is that each layer has one letter across the whole wire. If a fault ends inside the wire, an image may superpose two stackings, depending on the viewing direction, and a step may then be undefined. One wrong step changes at most two labels, and so moves the fraction of this 22-label section by at most $2/22=0.09$. Where such faults are frequent, the rule should be applied to each laterally uniform region separately. The numerical output below lists the main sequences and lengths.

## Values computed for the example and the checks

```
POLYTYPES, read cyclically
wurtzite 2H: AB -> hh, hexagonal fraction 1.000
zinc-blende 3C: ABC -> ccc, hexagonal fraction 0.000
4H: ABCB -> hchc, hexagonal fraction 0.500
6H: ABCACB -> hcchcc, hexagonal fraction 0.333
single twin, finite: ABCABCBACBA -> -cccchcccc-
twin sequence closed into a period: ABCABCBACB -> hcccchcccc
LETTERS READ FROM ATOMIC COORDINATES
cubic crystal: ACBACBACBACBA -> -ccccccccccc-
reflected cubic crystal: ACBACBABCABCA -> -ccccchccccc-
wurtzite crystal: CBCBCB -> -hhhh-
4H crystal: ACABACABACAB -> -hchchchchc-
7-layer sequences tested: 192, distinct h/c words: 32
GEOMETRY OF THE EXAMPLE
cubic lattice constant (rough, GaAs): 0.565 nm
in-plane atom distance a_hex: 0.3995 nm
layer spacing: 0.3262 nm
bond length: 0.2447 nm
distance across axial bond, h: 0.4078 nm
distance across axial bond, c: 0.4685 nm
column repeat: 0.3460 nm, shift between letters: 0.1153 nm
WIRE
letters: ABCABCBACBABABABCBCBCABC
labels:  -cccchcccchhhhhchhhhccc-
runs: c4 h1 c4 h5 c1 h4 c3
layers: 24, classified: 22, h: 10, c: 12
hexagonal fraction of classified layers: 0.4545
wire length, layers times spacing: 7.829 nm
first step: +1, last step: +1
NEGLECTED EFFECTS
unclassified end layers: 8.3 % of the layers
largest rotation for step reading: 10.02 degrees
example rotation: 1.0 degree, drift per layer 0.00569 nm
allowed position error of a step: 0.0577 nm
absolute reading: ABCABCBACBACBCBCACACABCA
first wrong letter at layer 12 (bottom layer is 1)
layers with wrong label in absolute reading: [11, 12]
column noise (rough): 0.010 nm, misread chance per step 2.28e-05
expected misread steps in the wire: 5.23e-04
noise test at 0.03 nm: simulated 0.0893, formula 0.0903
wurtzite spacing excess (rough): 0.6 %
resulting height error over all h layers: 0.0196 nm
height error / layer spacing: 0.060
```
